# Radiative Rate and Thermal Lifetime of a Two-Dimensional Exciton: test program

```python
# Radiative decay of a two-dimensional exciton with in-plane dipole, in vacuum.
# Result under test (Hartree atomic units, k = E0/c, kz = sqrt(k^2 - Q^2)):
#   transverse   rate = G0 * k / kz      (dipole perpendicular to Q)
#   longitudinal rate = G0 * kz / k      (dipole along Q),  G0 = 4 pi k d2
#   thermal lifetime  = (3/4) * (1/G0) * kT / Ek,  Ek = k^2 / (2 M),  for kT >> Ek
# E0: exciton energy, M: exciton mass, Q: in-plane momentum,
# d2: squared transition dipole per area, kT: thermal energy.
# The longitudinal branch is steepened by its own field; with
# b = G0 / (4 sqrt(Ek kT)) the lifetime gains the factor (1 + R(b)) / 2,
# provided that screening by the layer itself and the transverse shift are negligible.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfcx

c = 1.0 / sc.fine_structure
hartree_joule = sc.physical_constants["Hartree energy"][0]
time_unit = sc.hbar / hartree_joule
kelvin_per_hartree = hartree_joule / sc.k


def rate_formula(Q, k, G0, branch):
    kz = np.sqrt(k * k - Q * Q)
    return G0 * k / kz if branch == "T" else G0 * kz / k


def direction(branch):
    return np.array([0.0, 1.0, 0.0]) if branch == "T" else np.array([1.0, 0.0, 0.0])


# ---- momentum and dipole elements for two interacting electrons in one dimension
n = 24
lower = np.diag(np.sqrt(np.arange(1, n)), 1)
x = (lower + lower.T) / np.sqrt(2)
p = 1j * (lower.T - lower) / np.sqrt(2)
one = np.eye(n)
h = (p @ p).real / 2 + x @ x / 2 + 0.1 * x @ x @ x @ x
xv, xu = np.linalg.eigh(x)
cos_x = (xu * np.cos(xv)) @ xu.T
sin_x = (xu * np.sin(xv)) @ xu.T
H2 = np.kron(h, one) + np.kron(one, h)
H2 = H2 + 0.7 * (np.kron(cos_x, cos_x) + np.kron(sin_x, sin_x))
levels, states = np.linalg.eigh(H2)
X = np.kron(x, one) + np.kron(one, x)
P = np.kron(p, one) + np.kron(one, p)
x_row = states[:, 0] @ X @ states
p_row = states[:, 0] @ P @ states
f = int(np.argmax(np.abs(x_row)))
gap = levels[f] - levels[0]
assert f > 0 and abs(x_row[f]) > 0.1
assert abs(p_row[f] + 1j * gap * x_row[f]) < 1e-5


# ---- decay of an exciton coupled to explicit photon modes (scaled units c = E0 = 1)
def decay_in_box(Q, d2, branch, length=1500.0, cutoff=2.5):
    half = int(cutoff * length / (2 * np.pi))
    qz = 2 * np.pi * (np.arange(-half, half) + 0.5) / length
    omega = np.sqrt(Q * Q + qz * qz)
    q = np.stack([np.full_like(qz, Q), np.zeros_like(qz), qz], axis=1)
    q_hat = q / omega[:, None]
    eps1 = np.cross(np.array([0.0, 0.0, 1.0]), q_hat)
    eps1 = eps1 / np.linalg.norm(eps1, axis=1)[:, None]
    eps2 = np.cross(eps1, q_hat)
    e = direction(branch)
    overlap2 = (eps1 @ e) ** 2 + (eps2 @ e) ** 2
    coupling = np.sqrt(2 * np.pi / (length * omega) * d2 * overlap2)
    H = np.diag(np.concatenate([[1.0], omega]))
    H[0, 1:] = coupling
    H[1:, 0] = coupling
    energy, vec = np.linalg.eigh(H)
    weight = vec[0] ** 2
    t1, t2 = 50.0, 250.0
    s1, s2 = [abs(np.sum(weight * np.exp(-1j * energy * t))) ** 2 for t in (t1, t2)]
    return np.log(s1 / s2) / (t2 - t1)


box_d2 = 0.004 / (4 * np.pi)
box_G0 = 4 * np.pi * box_d2
box_rows = []
for Q in (0.3, 0.6, 0.8):
    ratios = []
    for branch in "TL":
        found = decay_in_box(Q, box_d2, branch)
        expected = rate_formula(Q, 1.0, box_G0, branch)
        # finite coupling shifts the resonance and adds a non-exponential part from the
        # photon threshold at omega = Q; together they change the fitted rate at the percent level
        assert abs(found / expected - 1) < 0.03, (Q, branch, found, expected)
        ratios += [found / box_G0, expected / box_G0]
    box_rows.append((Q, *ratios))


# ---- field of a polarized sheet at its own position, from Maxwell jump conditions
def sheet_field(Q, k, branch):
    kz = np.sqrt(complex(k * k - Q * Q))
    e = direction(branch)
    z = np.array([0.0, 0.0, 1.0])
    H = []
    for side in (1, -1):
        q = np.array([Q, 0.0, side * kz])
        E = e.astype(complex)
        E[2] = -Q * e[0] / (side * kz)
        H.append(np.cross(q, E) / k)
    jump = np.cross(z, H[0] - H[1]) @ e
    return -4j * np.pi * k / jump


E0, M, d2_weak, d2_strong = 0.07, 1.0, 1e-4, 1e-2
k = E0 / c
Ek = k * k / (2 * M)
for y in (0.0, 0.4, 0.9):
    for branch in "TL":
        found = 2 * d2_weak * sheet_field(y * k, k, branch).imag
        expected = rate_formula(y * k, k, 4 * np.pi * k * d2_weak, branch)
        assert abs(found / expected - 1) < 1e-10
for y in (1.2, 5.0):
    kappa = k * np.sqrt(y * y - 1)
    fL, fT = sheet_field(y * k, k, "L"), sheet_field(y * k, k, "T")
    assert abs(-fL.real / (2 * np.pi * kappa) - 1) < 1e-10
    assert abs(fT.real / (2 * np.pi * k * k / kappa) - 1) < 1e-10
    assert abs(fL.imag) < 1e-10 * abs(fL) and abs(fT.imag) < 1e-10 * abs(fT)

# ---- thermal average with recoil kept, rates taken from the sheet fields
nodes, weights = np.polynomial.legendre.leggauss(200)


def thermal_lifetime(kT, d2):
    edge = 2 * E0 / (c + np.sqrt(c * c - 2 * E0 / M))
    theta = (nodes + 1) * np.pi / 4
    emitted = 0.0
    for th, w in zip(theta, weights * np.pi / 4):
        Q = edge * np.sin(th)
        kQ = (E0 + Q * Q / (2 * M)) / c
        total = sum(2 * d2 * sheet_field(Q, kQ, br).imag for br in "TL")
        emitted += w * edge * np.cos(th) * Q * total * np.exp(-Q * Q / (2 * M * kT))
    top = 10 * np.sqrt(2 * M * kT)
    Q = (nodes + 1) * top / 2
    population = 2 * np.sum(weights * top / 2 * Q * np.exp(-Q * Q / (2 * M * kT)))
    return population / emitted


def linear_law(kT, d2):
    return 0.75 * kT / Ek / (4 * np.pi * k * d2)


temperatures = (0.0005, 0.001, 0.002)
for kT in temperatures:
    assert abs(thermal_lifetime(kT, d2_weak) / linear_law(kT, d2_weak) - 1) < 5e-4
G0 = 4 * np.pi * k * d2_weak
for a, tol in ((0.05, 0.01), (0.005, 0.002)):
    found = thermal_lifetime(Ek / a, d2_weak) * G0
    assert abs(found - 0.75 / a - 9 / 20) < tol
cold = thermal_lifetime(Ek / 200, d2_weak) * G0
assert abs(cold - 1) < 1e-3
cone_T = quad(lambda th: np.sin(th) * np.cos(th)
              * rate_formula(np.sin(th), 1.0, 1.0, "T"), 0, np.pi / 2)[0]
cone_L = quad(lambda th: np.sin(th) * np.cos(th)
              * rate_formula(np.sin(th), 1.0, 1.0, "L"), 0, np.pi / 2)[0]
assert abs(cone_T - 1) < 1e-6 and abs(cone_L - 1 / 3) < 1e-6


# ---- population of the branches changed by their own field outside the cone
def steepening(kT, d2):
    b = 4 * np.pi * k * d2 / (4 * np.sqrt(Ek * kT))
    return b, 1 - np.sqrt(np.pi) * b * erfcx(b)


def branch_integrals(kT, d2):
    QT = np.sqrt(2 * M * kT)

    def long_part(t):
        Q = t * QT
        shift = -d2 * sheet_field(Q, k, "L").real
        return 2 * t * np.exp(-t * t - shift / kT)

    def trans_part(s):
        Q = np.sqrt(k * k + (s * QT) ** 2)
        drop = d2 * sheet_field(Q, k, "T").real
        return 2 * s * np.exp(-(Q / QT) ** 2) * drop / kT

    R = quad(long_part, 0, k / QT)[0] + quad(long_part, k / QT, 8, limit=200)[0]
    return R, quad(trans_part, 1e-9, 8, limit=200)[0]


drops = {}
for d2 in (d2_weak, d2_strong):
    for kT in temperatures:
        R_num, drop_num = branch_integrals(kT, d2)
        b, R = steepening(kT, d2)
        assert abs(R_num - R) < 1e-3
        drop = np.sqrt(np.pi) / 2 * 4 * np.pi * k * d2 * k / (kT * np.sqrt(2 * M * kT))
        assert abs(drop_num / drop - 1) < 1e-2
        drops[d2, kT] = drop_num
assert abs((1 + steepening(0.001, 100.0)[1]) / 2 - 0.5) < 1e-3


# ---- zone at the cone edge where the transverse rate exceeds the photon detuning
def edge_share(d2):
    g = 4 * np.pi * k * d2
    return brentq(lambda u: g / u - E0 * (1 - np.sqrt(1 - u * u)), 1e-4, 1.0)


for d2 in (d2_weak, d2_strong):
    estimate = (2 * 4 * np.pi * k * d2 / E0) ** (1 / 3)
    assert abs(edge_share(d2) / estimate - 1) < 0.02

print("Test: two electrons, |P|/(gap |X|) =", f"{abs(p_row[f]) / (gap * abs(x_row[f])):.6f}")
print("Test: decay into explicit photon modes, rates in units of G0")
print("  Q/k   T modes  T formula  L modes  L formula")
for row in box_rows:
    print("  %.1f   %.4f   %.4f     %.4f   %.4f" % row)
print(f"Emission integral over the cone / (G0 k^2): T {cone_T:.4f}, L {cone_L:.4f}")
print(f"Lifetime/tau0 at kT = Ek/200, field shifts left out: {cold:.5f}")
print("Model inputs")
print(f"  exciton energy E0 = {E0} hartree, mass M = {M} electron masses")
print(f"  speed of light c = {c:.3f} a.u.")
print(f"  light-cone radius k = {k:.4e} 1/bohr")
print(f"  recoil energy Ek = {Ek:.4e} hartree")
for name, d2 in (("weak", d2_weak), ("strong", d2_strong)):
    g = 4 * np.pi * k * d2
    print(f"Layer with {name} dipole, d2 = {d2:g} (dimensionless)")
    print(f"  G0 = {g:.4e} hartree, tau0 = {1 / g:.4e} a.u. = {time_unit / g * 1e12:.4f} ps")
    print(f"  T rate at Q = 0.6 k: {rate_formula(0.6 * k, k, g, 'T'):.4e} hartree")
    print(f"  L rate at Q = 0.6 k: {rate_formula(0.6 * k, k, g, 'L'):.4e} hartree")
    print(f"  share of T emission from the unreliable edge zone: {edge_share(d2):.4f}")
    for kT in temperatures:
        b, R = steepening(kT, d2)
        lin, num = linear_law(kT, d2), thermal_lifetime(kT, d2)
        print(f"  kT = {kT} hartree ({kT * kelvin_per_hartree:.1f} K): b = {b:.4f}, R = {R:.4f}")
        print(f"    lifetime: linear law {lin:.5e} a.u., quadrature {num:.5e} a.u.")
        print(f"    linear law {lin * time_unit * 1e9:.4f} ns, factor (1+R)/2 = {(1 + R) / 2:.4f},"
              f" corrected {lin * (1 + R) / 2 * time_unit * 1e9:.4f} ns")
    print(f"  relative T population change at kT = 0.001 hartree: {drops[d2, 0.001]:.2e}")
print(f"Fraction of excitons in the cone at kT = 0.001 hartree, field shifts left out: {-np.expm1(-Ek / 0.001):.4e}")
print("done: every assertion held")
```

Output:

```
Test: two electrons, |P|/(gap |X|) = 1.000000
Test: decay into explicit photon modes, rates in units of G0
  Q/k   T modes  T formula  L modes  L formula
  0.3   1.0444   1.0483     0.9544   0.9539
  0.6   1.2485   1.2500     0.8020   0.8000
  0.8   1.6442   1.6667     0.6016   0.6000
Emission integral over the cone / (G0 k^2): T 1.0000, L 0.3333
Lifetime/tau0 at kT = Ek/200, field shifts left out: 0.99999
Model inputs
  exciton energy E0 = 0.07 hartree, mass M = 1.0 electron masses
  speed of light c = 137.036 a.u.
  light-cone radius k = 5.1081e-04 1/bohr
  recoil energy Ek = 1.3047e-07 hartree
Layer with weak dipole, d2 = 0.0001 (dimensionless)
  G0 = 6.4191e-07 hartree, tau0 = 1.5579e+06 a.u. = 37.6827 ps
  T rate at Q = 0.6 k: 8.0239e-07 hartree
  L rate at Q = 0.6 k: 5.1353e-07 hartree
  share of T emission from the unreliable edge zone: 0.0264
  kT = 0.0005 hartree (157.9 K): b = 0.0199, R = 0.9656
    lifetime: linear law 4.47776e+09 a.u., quadrature 4.47844e+09 a.u.
    linear law 108.3120 ns, factor (1+R)/2 = 0.9828, corrected 106.4468 ns
  kT = 0.001 hartree (315.8 K): b = 0.0140, R = 0.9755
    lifetime: linear law 8.95553e+09 a.u., quadrature 8.95618e+09 a.u.
    linear law 216.6239 ns, factor (1+R)/2 = 0.9877, corrected 213.9689 ns
  kT = 0.002 hartree (631.6 K): b = 0.0099, R = 0.9826
    lifetime: linear law 1.79111e+10 a.u., quadrature 1.79117e+10 a.u.
    linear law 433.2478 ns, factor (1+R)/2 = 0.9913, corrected 429.4758 ns
  relative T population change at kT = 0.001 hartree: 6.50e-06
Layer with strong dipole, d2 = 0.01 (dimensionless)
  G0 = 6.4191e-05 hartree, tau0 = 1.5579e+04 a.u. = 0.3768 ps
  T rate at Q = 0.6 k: 8.0239e-05 hartree
  L rate at Q = 0.6 k: 5.1353e-05 hartree
  share of T emission from the unreliable edge zone: 0.1223
  kT = 0.0005 hartree (157.9 K): b = 1.9869, R = 0.0956
    lifetime: linear law 4.47776e+07 a.u., quadrature 4.47844e+07 a.u.
    linear law 1.0831 ns, factor (1+R)/2 = 0.5478, corrected 0.5933 ns
  kT = 0.001 hartree (315.8 K): b = 1.4050, R = 0.1587
    lifetime: linear law 8.95553e+07 a.u., quadrature 8.95618e+07 a.u.
    linear law 2.1662 ns, factor (1+R)/2 = 0.5793, corrected 1.2550 ns
  kT = 0.002 hartree (631.6 K): b = 0.9935, R = 0.2439
    lifetime: linear law 1.79111e+08 a.u., quadrature 1.79117e+08 a.u.
    linear law 4.3325 ns, factor (1+R)/2 = 0.6220, corrected 2.6946 ns
  relative T population change at kT = 0.001 hartree: 6.50e-04
Fraction of excitons in the cone at kT = 0.001 hartree, field shifts left out: 1.3046e-04
done: every assertion held
```
